# One-Step X2C Decoupling of the Matrix Dirac Equation, part 1

(Sections cited here and not found follow in the second part.)

## A free electron in one basis function

Hartree atomic units are used throughout ($\hbar = m_e = e = 4\pi\varepsilon_0 = 1$, $c = 1/\alpha = 137.035999178$), and energies $\varepsilon = E - c^2$ are measured from the rest energy. For one electron in a local potential $V(\mathbf r)$ the Dirac equation couples two two-component spinors, the large component $\psi^L$ and the small component $\psi^S$:

$$V\psi^L + c\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\psi^S = \varepsilon\,\psi^L, \qquad c\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\psi^L + (V-2c^2)\psi^S = \varepsilon\,\psi^S .$$

Take $V=0$ and one normalised spinor $\chi$ with $\langle\chi|p^2/2|\chi\rangle = t > 0$, for instance a plane wave in a box. Write $\psi^L = a\chi$ and $\psi^S = b\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\chi/(2c)$. Project the first equation on $\chi$ and the second on $\boldsymbol\sigma\!\cdot\!\mathbf p\,\chi/(2c)$, and use $(\boldsymbol\sigma\!\cdot\!\mathbf p)^2 = p^2$. The coupling element is $c\cdot 2t/(2c) = t$, the squared norm of the small basis function is $2t/(4c^2) = t/2c^2$, and its diagonal energy is $-2c^2\cdot t/2c^2 = -t$. The two equations become

$$t\,b = \varepsilon\, a, \qquad t\,a - t\,b = \varepsilon\,\frac{t}{2c^2}\,b .$$

With $x = b/a$ the second gives $x = 1/(1+\varepsilon/2c^2)$ and the first gives $tx = \varepsilon$. Together they give $\varepsilon(1+\varepsilon/2c^2) = t$, with roots $\varepsilon_\pm = c^2(-1\pm\sqrt{1+2t/c^2})$. The upper root is the electron, $\varepsilon_+ = t - t^2/2c^2 + O(c^{-4})$, and the lower root lies below $-2c^2$. With $t = p^2/2$ the term $-t^2/2c^2$ is the mass-velocity correction $-p^4/8c^2$.

A two-component theory wants one number $h_+$, acting on one coefficient normalised to 1, that equals $\varepsilon_+$. The obvious candidate is the energy form evaluated on the vector $(a,b) = (1,x)$:

$$L = 2tx - tx^2 = \varepsilon_+(2-x),$$

where $tx = \varepsilon_+$ was used twice. This is not $\varepsilon_+$, because the vector $(1,x)$ is not normalised. Its squared norm is $\tilde S = 1 + tx^2/2c^2 = 1 + \varepsilon_+x/2c^2$, and the relation $x(1+\varepsilon_+/2c^2)=1$ turns this into $\tilde S = 1 + (1-x) = 2-x$. So $L = \varepsilon_+\tilde S$. The error made by ignoring $\tilde S$ is not a refinement. To order $c^{-2}$, $\tilde S = 1 + t/2c^2$, and

$$L = \left(t - \frac{t^2}{2c^2}\right)\left(1+\frac{t}{2c^2}\right) = t + O(c^{-4}).$$

The whole mass-velocity correction has cancelled. The cure is a factor $r = \tilde S^{-1/2}$ on each side, $h_+ = rLr = \varepsilon_+$, with $r^2 = 1/(2-x) = (\varepsilon_+ + 2c^2)/(2\varepsilon_+ + 2c^2)$. The number $x$ decouples and the number $r$ renormalises. In a basis of $n$ functions both become matrices, $X$ and $R$, that do not commute with the other matrices, and it has to be shown that $X$ exists and decided which $R$ to take.

## The matrix Dirac equation

Let $\chi_1,\dots,\chi_n$ be linearly independent square-integrable two-component spinors, and expand

$$\psi^L = \sum_i a_i\chi_i, \qquad \psi^S = \sum_i b_i\,\frac{\boldsymbol\sigma\!\cdot\!\mathbf p\,\chi_i}{2c}.$$

This choice of small basis is restricted kinetic balance. It comes from the second Dirac equation, $\psi^S = c\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\psi^L/(\varepsilon + 2c^2 - V)$, which tends to $\boldsymbol\sigma\!\cdot\!\mathbf p\,\psi^L/2c$ when $2c^2$ dominates the denominator. Define the Hermitian $n\times n$ matrices

$$S_{ij} = \langle\chi_i|\chi_j\rangle,\quad T_{ij} = \tfrac12\langle\boldsymbol\sigma\!\cdot\!\mathbf p\chi_i|\boldsymbol\sigma\!\cdot\!\mathbf p\chi_j\rangle,\quad V_{ij} = \langle\chi_i|V|\chi_j\rangle,\quad W_{ij} = \langle\boldsymbol\sigma\!\cdot\!\mathbf p\chi_i|V|\boldsymbol\sigma\!\cdot\!\mathbf p\chi_j\rangle .$$

$S$ is positive definite by linear independence. $T$ is the kinetic-energy matrix, and it is positive definite because $b^\dagger Tb = \frac12\|\mathbf p\phi\|^2$ for $\phi = \sum b_i\chi_i$, which vanishes only for a constant, and the only square-integrable constant is zero. The projection done above gives, element by element, the coupling block $T$, the small-component overlap $2T/4c^2 = T/2c^2$, and the small–small block $D = W/4c^2 - 2c^2\cdot T/2c^2 = W/4c^2 - T$. Hence

$$hC = MC\varepsilon,\qquad C^\dagger MC = 1,\qquad h = \begin{pmatrix} V & T\\ T & D\end{pmatrix},\qquad M = \begin{pmatrix} S & 0\\ 0 & T/2c^2\end{pmatrix},$$

with eigenvalues $\varepsilon_1\le\dots\le\varepsilon_{2n}$. Everything below concerns this matrix problem. The word "exact" in exact two-component (X2C) theory means that the upper $n$ of these eigenvalues are reproduced; the error of the basis is inherited unchanged.

The potential is assumed attractive, $V(\mathbf r)\le 0$. Then $b^\dagger Wb = \int V|\boldsymbol\sigma\!\cdot\!\mathbf p\phi|^2\,d^3r\le 0$, so $W$ is negative semidefinite.

## First attempt: eliminate the small component state by state

The lower row of $hv = \varepsilon Mv$ for $v = (a,b)$ reads $Ta = K(\varepsilon)b$ with

$$K(\lambda) = \left(1+\frac{\lambda}{2c^2}\right)T - \frac{W}{4c^2}.$$

For $\lambda > -2c^2$ the first term is positive definite and the second is positive semidefinite, so $K$ is positive definite and invertible. Putting $b = K(\varepsilon)^{-1}Ta$ into the upper row $Va + Tb = \varepsilon Sa$ gives

$$F(\varepsilon)a = 0,\qquad F(\lambda) = V - \lambda S + T K(\lambda)^{-1}T .$$

This is exact and has dimension $n$, but it is not an eigenvalue problem. Every state sees its own operator $V + TK(\varepsilon)^{-1}T$, each root needs its own nonlinear search, and there is no single matrix to which a Hartree or exchange-correlation matrix could be added. Freezing $\varepsilon$ inside $K$ makes the problem linear and makes it approximate. What is needed is one matrix $X$ with $b = Xa$ for all electronic states at once.

## Counting the branches, and the existence of X

A single $X$ can serve at most $n$ independent states, since the vectors $(a,Xa)$ form an $n$-dimensional space. So the electronic states must be counted first.

Let $\rho(v) = v^\dagger hv/v^\dagger Mv$. Expanding $v$ in eigenvectors shows that $\rho$ is a weighted mean of the eigenvalues present in $v$. On vectors with no large component,

$$\rho(0,b) = \frac{b^\dagger Db}{b^\dagger Tb/2c^2} = -2c^2 + \frac{b^\dagger Wb/4c^2}{b^\dagger Tb/2c^2}\le -2c^2 .$$

These vectors form a space of dimension $n$. The eigenvectors numbered $n,\dots,2n$ span a space of dimension $n+1$. The dimensions add up to $2n+1 > 2n$, so the two spaces share a nonzero vector, for which $\varepsilon_n\le\rho\le -2c^2$. Thus at least $n$ eigenvalues lie at or below $-2c^2$, and at most $n$ lie above. That exactly $n$ lie above does not follow from $V\le0$. It is an assumption, the gap condition

$$\varepsilon_{n+1} > -2c^2 .$$

The matrix $F$ of the failed first attempt tests it. For $\lambda > -2c^2$ take $J = \begin{pmatrix}1&0\\K^{-1}T&1\end{pmatrix}$, which is invertible. Since $D - \lambda T/2c^2 = -K$,

$$(h-\lambda M)J = \begin{pmatrix}V-\lambda S & T\\ T&-K\end{pmatrix}J = \begin{pmatrix}F&T\\0&-K\end{pmatrix},\qquad J^\dagger(h-\lambda M)J = \begin{pmatrix}F&0\\0&-K\end{pmatrix},$$

where the upper row of $J^\dagger$ is $(1,\;TK^{-1})$ and $T + TK^{-1}(-K) = 0$. Also $C^\dagger(h-\lambda M)C = \mathrm{diag}(\varepsilon_k-\lambda)$. The number of positive eigenvalues of a Hermitian matrix is the largest dimension of a subspace on which its quadratic form is positive, and an invertible change of variables preserves that dimension (Sylvester's law of inertia). Because $-K$ is negative definite, the number of $\varepsilon_k$ above $\lambda$ equals the number of positive eigenvalues of $F(\lambda)$. If $F(-c^2)$ is positive definite, all $n$ upper roots lie above $-c^2$ and the gap condition holds.

Collect the upper $n$ eigenvectors as $C_+ = \begin{pmatrix}A\\B\end{pmatrix}$ with $n\times n$ blocks, and their eigenvalues in the diagonal matrix $\varepsilon_+$. Under the gap condition $A$ is invertible. Suppose $Ay = 0$ with $y\neq0$. The vector $C_+y = (0,By)$ is nonzero, since the columns of $C_+$ are independent. As a combination of the upper eigenvectors it has $\rho\ge\varepsilon_{n+1} > -2c^2$. As a vector without large component it has $\rho\le-2c^2$. The two bounds contradict each other, so no such $y$ exists. Therefore

$$X = BA^{-1}$$

exists. In physical terms, no superposition of electronic states is purely small-component, so the large component alone determines the state.

$X$ belongs to the subspace and not to the individual eigenvectors: replacing $C_+$ by $C_+Y_0$ with any invertible $Y_0$ gives $BY_0(AY_0)^{-1} = X$. Phases, ordering and the choice of vectors in degenerate levels are therefore irrelevant. The projector on the subspace is $\Pi = C_+C_+^\dagger M$, with blocks $\Pi_{11} = AA^\dagger S$ and $\Pi_{21} = BA^\dagger S$, so $X = \Pi_{21}\Pi_{11}^{-1}$ as well.

If the potential is not attractive everywhere but bounded by $V\le v_{\max}$, then $b^\dagger Wb\le 2v_{\max}\,b^\dagger Tb$ and $\rho(0,b)\le-2c^2+v_{\max}$. The same arguments hold with $-2c^2$ replaced by $-2c^2+v_{\max}$.

## The equation obeyed by X

With $B = XA$ the two block rows of $hC_+ = MC_+\varepsilon_+$ are

$$(V+TX)A = SA\,\varepsilon_+, \qquad (T+DX)A = \frac{T}{2c^2}XA\,\varepsilon_+ .$$

The first gives $A\varepsilon_+A^{-1} = S^{-1}(V+TX)$. Multiplying the second by $A^{-1}$ from the right and inserting this,

$$T + DX = \frac{T}{2c^2}\,X\,S^{-1}(V+TX).$$

This is a matrix Riccati equation. It contains no energy, which was the aim. It is quadratic and has many solutions, because the derivation works for any $n$ of the $2n$ eigenvectors whose upper block is invertible. An iterative solution has to be steered to the electronic root, and an expansion in $c^{-2}$ or in $V$ has to be truncated. One-step X2C does neither: it diagonalises $h$ once, selects the upper $n$ vectors by their eigenvalues and forms $BA^{-1}$.

## Second attempt: use the upper row

The matrix $V+TX$ with metric $S$ already has the exact eigenvalues $\varepsilon_+$, by the first row. It is not Hermitian in general. If it were, eigenvectors with different eigenvalues would be $S$-orthogonal, but the normalisation $C_+^\dagger MC_+ = 1$ reads

$$A^\dagger SA = 1 - B^\dagger\frac{T}{2c^2}B,$$

and nothing makes the right side diagonal. The large components are not normalised, because part of the probability density resides in the small components, and in general they are not orthogonal either, because the small components of different states overlap. The free particle is an exception: for $V=0$ the right side is diagonal and $TX$ is Hermitian. For a non-Hermitian matrix the left and right eigenvectors differ, so the ordinary quotient $a^\dagger(V+TX)a/a^\dagger Sa$ is not stationary at the eigenvectors, and the matrix does not fit a variational energy built from one set of $S$-orthonormal orbitals.

## Third attempt: a Hermitian matrix in the wrong metric

A Hermitian matrix is obtained by adding $X^\dagger$ times the second row to the first:

$$LA = \tilde SA\,\varepsilon_+,\qquad L = V + TX + X^\dagger T + X^\dagger DX,\qquad \tilde S = S + X^\dagger\frac{T}{2c^2}X .$$

These are the forms $h$ and $M$ restricted to vectors $(a,Xa)$: $L = (1,X^\dagger)\,h\binom{1}{X}$ and $\tilde S = (1,X^\dagger)\,M\binom1X$. $L$ is Hermitian because $TX$ and $X^\dagger T$ are adjoints of each other and $D$ is Hermitian. $\tilde S$ is positive definite, being $S$ plus a positive semidefinite matrix. The normalisation becomes $A^\dagger\tilde SA = A^\dagger SA + B^\dagger(T/2c^2)B = 1$. The pair $(L,\tilde S)$ is the normalised elimination of the small component, and it is exact.

The metric is the remaining fault. A program for molecules or solids builds densities, electron counts and two-electron integrals from $\sum_i c_i\chi_i$ with the overlap $S$. Handing it $L$ while it keeps $S$ repeats the mistake of the one-function case. For an eigenvector $a$, $a^\dagger La = \varepsilon\,a^\dagger\tilde Sa = \varepsilon$, so the quotient in the wrong metric is $\varepsilon/a^\dagger Sa$, too large in magnitude by the inverse of the large-component weight. For the lowest bound state the lowest root of $(L,S)$ lies at or below this quotient, and so below the true level.

## Renormalisation and the theorem

A matrix $R$ is needed that converts $\tilde S$ into $S$, that is $R^\dagger\tilde SR = S$. Powers of a Hermitian positive definite matrix are defined through its eigenvalues, with positive roots. Set

$$N = S^{-1/2}\tilde SS^{-1/2},\qquad R = S^{-1/2}N^{-1/2}S^{1/2},\qquad h_+ = R^\dagger LR .$$

$N$ is Hermitian positive definite, so $R$ exists and is invertible. Since $R^\dagger = S^{1/2}N^{-1/2}S^{-1/2}$,

$$R^\dagger\tilde SR = S^{1/2}N^{-1/2}\left(S^{-1/2}\tilde SS^{-1/2}\right)N^{-1/2}S^{1/2} = S^{1/2}N^{-1/2}NN^{-1/2}S^{1/2} = S .$$

**Theorem.** Let $V\le0$ and $\varepsilon_{n+1}>-2c^2$. Then $h_+$ is Hermitian, and with $C_2 = R^{-1}A$,

$$h_+C_2 = SC_2\,\varepsilon_+,\qquad C_2^\dagger SC_2 = 1 .$$

The eigenvalues of $(h_+,S)$ are $\varepsilon_{n+1},\dots,\varepsilon_{2n}$, with their multiplicities, and there are no others.

The proof takes three lines. Hermiticity follows from that of $L$. For the eigenvalue equation, insert $1 = RR^{-1}$:

$$h_+C_2 = R^\dagger LA = R^\dagger\tilde SA\,\varepsilon_+ = (R^\dagger\tilde SR)(R^{-1}A)\varepsilon_+ = SC_2\varepsilon_+ .$$

For the norm, $R^\dagger\tilde SR = S$ gives $\tilde S = (R^{-1})^\dagger SR^{-1}$, so $C_2^\dagger SC_2 = A^\dagger\tilde SA = 1$. Finally, $C_2$ is square and invertible, so $S^{-1}h_+ = C_2\varepsilon_+C_2^{-1}$ is similar to $\varepsilon_+$, and no root is lost or added. The four-component vector is recovered from a two-component eigenvector $u$ as $a = Ru$, $b = XRu$.

The assumptions entered only through the invertibility of $A$. The order of the factors matters: $R$ is Hermitian only when $S$ commutes with $N$, that is with $\tilde S$, so in general $RLR$ or $RLR^\dagger$ in place of $R^\dagger LR$ is wrong.

## Which R

The proof used only $R^\dagger\tilde SR = S$. If $R'$ is another solution, $U = R^{-1}R'$ obeys $U^\dagger SU = R'^\dagger\tilde SR' = S$, and conversely every $RU$ with $U^\dagger SU = S$ is a solution. The spectrum cannot choose among them. The shortest formula, $R_0 = \tilde S^{-1/2}S^{1/2}$, is a solution too, since $S^{1/2}\tilde S^{-1/2}\tilde S\tilde S^{-1/2}S^{1/2} = S$. The choice matters as soon as $h_+$ is added to a matrix that was not transformed with the same $R$, for instance when Coulomb and exchange-correlation matrices are added untransformed. Three properties single out $R$.

First, $SR = S^{1/2}N^{-1/2}S^{1/2}$ is Hermitian positive definite, and $R$ is the only solution with this property. Let $R'$ be such a solution and put $Q = S^{1/2}R'S^{-1/2} = S^{-1/2}(SR')S^{-1/2}$, which is Hermitian positive definite. Inserting $R' = S^{-1/2}QS^{1/2}$ in $R'^\dagger\tilde SR' = S$ gives $S^{1/2}QNQS^{1/2} = S$, so $QNQ = 1$ and $N = Q^{-2}$. A positive definite matrix has only one positive definite square root, so $Q = N^{-1/2}$ and $R' = R$. As an operator on the function space spanned by the $\chi_i$, $R$ is self-adjoint and positive: it rescales and contains no rotation. Because $S^{-1}\tilde S = S^{-1/2}NS^{1/2}$ is similar to $N$ by the same transformation, $R = (S^{-1}\tilde S)^{-1/2}$, the direct generalisation of $r = \tilde S^{-1/2}$.

Second, $R$ is covariant. Change the basis of the same space, $\chi' = \chi G$ with $G$ invertible. Each of $S,T,V,W$ goes to $G^\dagger(\cdot)G$, the coefficients go to $A' = G^{-1}A$ and $B' = G^{-1}B$, and so $X' = G^{-1}XG$. Then $T'X' = G^\dagger TXG$ and likewise for the other terms, giving $L' = G^\dagger LG$ and $\tilde S' = G^\dagger\tilde SG$. The matrix $G^{-1}RG$ satisfies $(G^{-1}RG)^\dagger\tilde S'(G^{-1}RG) = G^\dagger R^\dagger\tilde SRG = S'$, and $S'G^{-1}RG = G^\dagger(SR)G$ is Hermitian positive definite. By uniqueness $R' = G^{-1}RG$, and then $h_+' = G^\dagger h_+G$. So $h_+$ is the matrix of one operator, whatever basis represents the space. $R_0$ fails here, because $(G^\dagger SG)^{1/2}$ has in general no simple relation to $S^{1/2}$; a multiple of a unitary $G$ is an exception, but rescaling a single basis function is not. $R_0$ equals $R$ when $S$ and $\tilde S$ commute, for example in an orthonormal basis, so a test in an orthonormal basis does not reveal the fault. Covariance holds for invertible $G$ only. A contraction is a rectangular $G$ that shrinks the space and changes the four-component problem, so decoupling before and after contraction gives different matrices.

Third, $C_2$ stays as close as possible to the large components. From $A^\dagger\tilde SA = 1$ follows $\tilde S^{-1} = AA^\dagger$, so $R^{-1} = (S^{-1}\tilde S)^{1/2} = (AA^\dagger S)^{-1/2}$. Now $AA^\dagger S = A\,(A^\dagger SA)\,A^{-1}$, and a matrix function commutes with a similarity transformation, so $R^{-1} = A(A^\dagger SA)^{-1/2}A^{-1}$ and

$$C_2 = A\,(A^\dagger SA)^{-1/2}.$$

This is Löwdin's symmetric orthonormalisation of the large components. Any $S$-orthonormal set is $C_2U$ with $U$ unitary, and its summed squared $S$-distance from the columns of $A$ is a constant minus $2\,\mathrm{Re}\,\mathrm{tr}(U^\dagger C_2^\dagger SA)$. Here $C_2^\dagger SA = (A^\dagger SA)^{1/2} = H$ is positive definite. In the eigenbasis of $H$ the real part of the trace is $\sum_i H_{ii}\,\mathrm{Re}\,U_{ii}\le\mathrm{tr}H$, with equality only for $U = 1$. Since $C_2^{-1} = C_2^\dagger S$, the theorem also gives $h_+ = SC_2\varepsilon_+C_2^\dagger S$, a way to build $h_+$ without forming $X$ or $L$.

## The lower branch decouples at the same time

Let $\binom{A_-}{B_-}$ hold the lower $n$ eigenvectors. Their $M$-orthogonality to the upper ones reads $A^\dagger[SA_- + X^\dagger(T/2c^2)B_-] = 0$. As $A$ is invertible the bracket vanishes, so

$$A_- = YB_-,\qquad Y = -S^{-1}X^\dagger\frac{T}{2c^2}.$$

$B_-$ is invertible, for $B_-y = 0$ would force $A_-y=0$ and make the eigenvectors dependent. Then

$$(1,X^\dagger)\,h\binom{Y}{1}B_- = (1,X^\dagger)\,M\binom{A_-}{B_-}\varepsilon_- = \left[SA_- + X^\dagger\frac{T}{2c^2}B_-\right]\varepsilon_- = 0 .$$

The transformation with block columns $\binom1X R$ and $\binom Y1$ therefore makes both $h$ and $M$ block diagonal, and $h_+$ is the upper block. Once the second column is renormalised in the same way as the first, this is a matrix form of the Foldy–Wouthuysen transformation, carried out in one step and including the potential.

For an attractive potential that satisfies the gap condition, $X$ exists and $h_+ = R^\dagger LR$ with metric $S$ reproduces exactly the upper $n$ eigenvalues of the matrix Dirac equation. What remains is to examine the free-particle and large-$c$ limits, the transformation of other operators, the central-field and spin-free forms, and the algorithm with its numerical examples and checks.
